# Splitting of the lowest level at the fcc point U: a program that tests the result

```python
"""Three-wave splitting of the lowest free-electron level at the fcc point U.

Result under test: for a weak, local, inversion-symmetric cubic potential with
Fourier coefficients V111 and V200, the level at U = (2 pi/a)(1, 1/4, 1/4)
splits, to first order, by
    odd level   : -V200
    even levels : V200/2 -+ sqrt(V200^2 + 8 V111^2)/2.
a is the cubic lattice constant. Wave vectors are in units of 2 pi/a,
energies in eV. 'Odd' and 'even' refer to the mirror x -> -x.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

U_POINT = np.array([1.0, 0.25, 0.25])
WAVES = np.array([[1, .25, .25], [-1, .25, .25], [0, -.75, -.75]])
ODD = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)


def shifts_formula(v111, v200):
    """Closed-form shifts: odd, lower even, upper even."""
    root = np.sqrt(v200**2 + 8 * v111**2)
    return np.array([-v200, (v200 - root) / 2, (v200 + root) / 2])


# Real-space grid over the conventional cube, in units of a
axis = np.arange(12) / 12
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
TWO_PI = 2 * np.pi


def potential(v111, v200, v_anti=0.0):
    """Real-space potential; v_anti adds a part odd under inversion."""
    c = [np.cos(TWO_PI * s) for s in (X, Y, Z)]
    s = [np.sin(TWO_PI * s) for s in (X, Y, Z)]
    second = sum(np.cos(2 * TWO_PI * t) for t in (X, Y, Z))
    return (8 * v111 * c[0] * c[1] * c[2] + 2 * v200 * second
            + 8 * v_anti * s[0] * s[1] * s[2])


def plane_wave(q, x, y, z):
    return np.exp(1j * TWO_PI * (q[0] * x + q[1] * y + q[2] * z))


GRID_WAVES = [plane_wave(q, X, Y, Z) for q in WAVES]


def matrix_by_quadrature(v_real):
    return np.array([[np.mean(np.conj(p) * v_real * q) for q in GRID_WAVES]
                     for p in GRID_WAVES])


# --- The degenerate set, found by enumeration of the reciprocal lattice
G_LIST = np.array([g for g in itertools.product(range(-9, 10), repeat=3)
                   if len({n % 2 for n in g}) == 1])
ALL_Q = U_POINT - G_LIST
ALL_Q2 = np.sum(ALL_Q**2, axis=1)
lowest = ALL_Q2.min()
degenerate = ALL_Q[np.isclose(ALL_Q2, lowest)]
next_q2 = ALL_Q2[ALL_Q2 > lowest + 1e-9].min()
assert {tuple(q) for q in degenerate} == {tuple(q) for q in WAVES}
assert np.isclose(lowest, 9 / 8) and np.isclose(next_q2, 17 / 8)

# --- Levels and their order for random coefficients of either sign
rng = np.random.default_rng(4)
positions_seen = set()
for v1, v2 in rng.uniform(-1, 1, size=(60, 2)):
    h = matrix_by_quadrature(potential(v1, v2))
    values, vectors = np.linalg.eigh(h)
    assert np.allclose(values, np.sort(shifts_formula(v1, v2)), atol=1e-12)
    position = int(np.argmax(np.abs(ODD @ vectors)))
    expected = 1 if abs(v2) < abs(v1) else (0 if v2 > 0 else 2)
    assert position == expected
    positions_seen.add(position)
assert positions_seen == {0, 1, 2}
for v1, v2 in [(0.4, 0.4), (-0.4, 0.4), (0.4, -0.4)]:
    values = np.linalg.eigvalsh(matrix_by_quadrature(potential(v1, v2)))
    assert min(np.diff(values)) < 1e-12 and max(np.diff(values)) > 1.0

# --- With a tetrahedral odd part (v_anti) -V200 is no longer a level
v1, v2, va = 0.25, 0.75, 0.2
h = matrix_by_quadrature(potential(v1, v2, va))
char_poly = np.linalg.det(-v2 * np.eye(3) - h).real
assert np.isclose(char_poly, 4 * v2 * va**2, atol=1e-12)
assert np.min(np.abs(np.linalg.eigvalsh(h) + v2)) > 0.01

# --- Worked example: rough values in the regime of aluminium
a_nm, V111, V200, valence = 0.405, 0.25, 0.75, 3
a_m = a_nm * 1e-9
unit_eV = (const.hbar * TWO_PI / a_m)**2 / (2 * const.m_e) / const.e
E0 = lowest * unit_eV
k_fermi = (3 * np.pi**2 * 4 * valence / a_m**3)**(1 / 3)
E_fermi = (const.hbar * k_fermi)**2 / (2 * const.m_e) / const.e
shifts = shifts_formula(V111, V200)
names = ["odd", "lower even", "upper even"]
assert np.all(np.diff(shifts) > 0)      # this order is used below

v_grid = potential(V111, V200)
values, vectors = np.linalg.eigh(matrix_by_quadrature(v_grid))
weights3 = np.abs(vectors[2])**2
atoms = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
ion_density = []
for n in range(3):
    psi = sum(c * w for c, w in zip(vectors[:, n], GRID_WAVES))
    assert np.isclose(np.mean(np.abs(psi)**2 * v_grid), shifts[n])
    at_atoms = [abs(sum(c * plane_wave(q, *r)
                        for c, q in zip(vectors[:, n], WAVES)))**2
                for r in atoms]
    assert np.ptp(at_atoms) < 1e-12
    ion_density.append(at_atoms[0])
assert ion_density[0] < 1e-12
assert ion_density[0] < ion_density[1] < ion_density[2]
ratios = (shifts[1:] - V200) / V111
for n, x in zip((1, 2), ratios):
    trial = np.array([1, 1, x]) / np.sqrt(2 + x**2)
    assert np.isclose(abs(trial @ vectors[:, n]), 1)


# --- Full plane-wave problem at U
def full_matrix(coefficients, cutoff):
    """coefficients maps h^2+k^2+l^2 to V_G; cutoff limits q^2."""
    q = ALL_Q[ALL_Q2 < cutoff]
    diff = q[:, None, :] - q[None, :, :]
    norm = np.rint(np.sum(diff**2, axis=2)).astype(int)
    h = np.diag(unit_eV * np.sum(q**2, axis=1))
    for key, value in coefficients.items():
        h = h + value * (norm == key)
    core = [int(np.argmin(np.sum((q - w)**2, axis=1))) for w in WAVES]
    return h, core


def full_shifts(coefficients, cutoff=30):
    h, _ = full_matrix(coefficients, cutoff)
    return np.linalg.eigvalsh(h)[:3] - E0


def folded_shifts(coefficients, cutoff=30):
    """Three-wave matrix with the outer waves added at second order."""
    h, core = full_matrix(coefficients, cutoff)
    outer = np.setdiff1d(np.arange(len(h)), core)
    coupling = h[np.ix_(core, outer)]
    denominators = E0 - np.diag(h)[outer]
    h3 = h[np.ix_(core, core)] + (coupling / denominators) @ coupling.T
    return np.linalg.eigvalsh(h3) - E0


base = {3: V111, 4: V200}
errors_first, errors_folded = [], []
for scale in (0.1, 0.05):
    weak = {key: scale * value for key, value in base.items()}
    exact = full_shifts(weak)
    errors_first.append(np.max(np.abs(exact - scale * shifts)))
    errors_folded.append(np.max(np.abs(exact - folded_shifts(weak))))
ratio_first = errors_first[0] / errors_first[1]
ratio_folded = errors_folded[0] / errors_folded[1]
assert 3.7 < ratio_first < 4.3          # second-order error
assert 7.0 < ratio_folded < 9.0         # third-order error

full = full_shifts(base)
folded = folded_shifts(base)
cutoff_change = np.max(np.abs(full_shifts(base, 45) - full))
assert cutoff_change < 1e-3
assert np.allclose(full, full_shifts({3: -V111, 4: V200}), atol=1e-10)
h_full, core = full_matrix(base, 30)
lowest_state = np.linalg.eigh(h_full)[1][:, 0][core]
assert abs(lowest_state[0] + lowest_state[1]) < 1e-9
assert abs(lowest_state[2]) < 1e-9 and abs(lowest_state[0]) > 0.5

# --- Higher Fourier coefficients, trial size, all sign choices
V_trial = 0.3
higher_change = max(
    np.max(np.abs(full_shifts({**base, 8: s * V_trial, 11: t * V_trial})
                  - full)) for s in (-1, 1) for t in (-1, 1))

# --- Lattice vibration, zero-point motion included: Debye-Waller weakening
# of the coefficients relative to a rigid lattice
T, T_debye, mass_u = 300.0, 400.0, 27.0
integral = quad(lambda x: x / np.expm1(x), 0, T_debye / T)[0]
u2 = (3 * const.hbar**2 / (mass_u * const.atomic_mass * const.k * T_debye)
      * (0.25 + (T / T_debye)**2 * integral))
factor111, factor200 = [np.exp(-0.5 * n * (TWO_PI / a_m)**2 * u2)
                        for n in (3, 4)]
warm = shifts_formula(V111 * factor111, V200 * factor200)
kT = const.k * T / const.e

print(f"lattice constant a = {a_nm:.3f} nm (rough)")
print(f"V111 = {V111:.2f} eV, V200 = {V200:.2f} eV (rough)")
print(f"unit (hbar^2/2m)(2pi/a)^2 = {unit_eV:.3f} eV")
print(f"q^2 of three waves = {lowest:.3f}, next = {next_q2:.3f} (2pi/a)^2")
print(f"free-electron level E0 at U = {E0:.3f} eV")
print(f"free-electron Fermi energy = {E_fermi:.3f} eV")
print(f"square root sqrt(V200^2+8V111^2) = "
      f"{np.sqrt(V200**2 + 8 * V111**2):.4f} eV")
for n, name in enumerate(names):
    print(f"{name}: shift = {shifts[n]:.4f} eV, level = {E0+shifts[n]:.3f} eV")
    print(f"  weight of wave 3 = {weights3[n]:.3f}, density at ion / mean = "
          f"{ion_density[n]:.3f}")
print(f"x in (1,1,x): lower even {ratios[0]:.3f}, upper even {ratios[1]:.3f}")
print(f"gaps, three waves = {shifts[1]-shifts[0]:.3f}, "
      f"{shifts[2]-shifts[1]:.3f} eV")
print("no inversion, Va = %.2f eV: levels = %.4f, %.4f, %.4f eV"
      % (va, *np.linalg.eigvalsh(h)))
print("full plane-wave shifts = %.4f, %.4f, %.4f eV" % tuple(full))
print("folded second-order shifts = %.4f, %.4f, %.4f eV" % tuple(folded))
print("full minus three-wave = %.4f, %.4f, %.4f eV" % tuple(full - shifts))
print(f"gaps, full = {full[1]-full[0]:.3f}, {full[2]-full[1]:.3f} eV")
print(f"change on raising cutoff 30 -> 45 (2pi/a)^2 = {cutoff_change:.1e} eV")
print(f"error ratio on halving V: first order {ratio_first:.2f}, "
      f"folded {ratio_folded:.2f}")
print(f"largest change from |V220| = |V311| = {V_trial:.1f} eV: "
      f"{higher_change:.3f} eV")
print(f"T = {T:.0f} K, Debye temperature = {T_debye:.0f} K (rough), "
      f"mass = {mass_u:.0f} u")
print(f"mean square displacement per axis = {u2*1e24:.1f} pm^2")
print(f"Debye-Waller factors: 111 {factor111:.4f}, 200 {factor200:.4f}")
print("three-wave shifts, vibrating minus rigid lattice = %.4f, %.4f, %.4f eV"
      % tuple(warm - shifts))
print(f"thermal energy kT = {kT:.4f} eV")
print("verified")
```

Output:

```
lattice constant a = 0.405 nm (rough)
V111 = 0.25 eV, V200 = 0.75 eV (rough)
unit (hbar^2/2m)(2pi/a)^2 = 9.170 eV
q^2 of three waves = 1.125, next = 2.125 (2pi/a)^2
free-electron level E0 at U = 10.316 eV
free-electron Fermi energy = 11.652 eV
square root sqrt(V200^2+8V111^2) = 1.0308 eV
odd: shift = -0.7500 eV, level = 9.566 eV
  weight of wave 3 = 0.000, density at ion / mean = 0.000
lower even: shift = -0.1404 eV, level = 10.176 eV
  weight of wave 3 = 0.864, density at ion / mean = 0.166
upper even: shift = 0.8904 eV, level = 11.207 eV
  weight of wave 3 = 0.136, density at ion / mean = 2.834
x in (1,1,x): lower even -3.562, upper even 0.562
gaps, three waves = 0.610, 1.031 eV
no inversion, Va = 0.20 eV: levels = -0.8532, -0.0441, 0.8973 eV
full plane-wave shifts = -0.8277, -0.2624, 0.7214 eV
folded second-order shifts = -0.8287, -0.2628, 0.7178 eV
full minus three-wave = -0.0777, -0.1221, -0.1690 eV
gaps, full = 0.565, 0.984 eV
change on raising cutoff 30 -> 45 (2pi/a)^2 = 4.2e-10 eV
error ratio on halving V: first order 3.99, folded 8.17
largest change from |V220| = |V311| = 0.3 eV: 0.112 eV
T = 300 K, Debye temperature = 400 K (rough), mass = 27 u
mean square displacement per axis = 106.0 pm^2
Debye-Waller factors: 111 0.9625, 200 0.9503
three-wave shifts, vibrating minus rigid lattice = 0.0373, 0.0040, -0.0413 eV
thermal energy kT = 0.0259 eV
verified
```
